# Where Does a Donor–Acceptor Pair End? Bjerrum's Cutoff for Dopants: a numerical check

```python
"""
Result under test: for opposite unit charges with energy -e^2/(eps r), the
equilibrium number of partners per unit distance, proportional to
P(r) = 4 pi r^2 exp(l_B/r), has its only interior minimum at r = l_B/2.
l_B = e^2/(eps k T): Bjerrum length (Gaussian units); a: contact distance;
K: pairing constant, the integral of P from a to the cutoff;
N: density of donors, equal to that of acceptors; lambda: screening length.
Lengths are in nm, energies in eV, densities in nm^-3 unless labelled.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import expi


def locate_minimum(function, low, high):
    result = minimize_scalar(function, bounds=(low, high), method="bounded",
                             options={"xatol": 1e-11, "maxiter": 500})
    return result.x


def pair_density(r, bjerrum):
    return 4 * np.pi * r**2 * np.exp(bjerrum / r)


def pairing_constant(contact, cutoff, bjerrum):
    return quad(pair_density, contact, cutoff, args=(bjerrum,),
                epsabs=1e-12, epsrel=1e-11)[0]


# ---- Minimum from a three-dimensional grid; distance unit is l_B ----
points = 160
spacing = 0.8 / points
axis = (np.arange(points) + 0.5) * spacing
square = axis**2
distance = np.sqrt(square[:, None, None] + square[None, :, None]
                   + square[None, None, :]).ravel()
distance = distance[(distance > 0.3) & (distance < 0.8)]
counts, edges = np.histogram(distance, bins=25, range=(0.3, 0.8),
                             weights=np.exp(1 / distance))
centres = 0.5 * (edges[1:] + edges[:-1])
fit = np.polynomial.Polynomial.fit(centres, np.log(counts), 4)
grid_minimum = locate_minimum(fit, 0.35, 0.75)
# tolerance: lattice-point counting noise and the quartic fit
assert abs(grid_minimum - 0.5) < 0.02
shell_counts = counts * 8 * spacing**3 / (edges[1] - edges[0])
assert np.allclose(shell_counts, pair_density(centres, 1.0), rtol=0.02)

# ---- Uniqueness, contact condition, like charges, choice of variable ----
scan = np.linspace(0.05, 5, 4000)
slope_sign = np.sign(np.diff(np.log(pair_density(scan, 1.0))))
assert np.count_nonzero(np.diff(slope_sign)) == 1
assert np.all(np.diff(pair_density(scan[scan > 0.6], 1.0)) > 0)
assert np.all(np.diff(pair_density(scan, -1.0)) > 0)
log_variable_minimum = locate_minimum(
    lambda s: np.log(s * pair_density(s, 1.0)), 0.1, 0.9)
assert abs(log_variable_minimum - 1 / 3) < 1e-6

# ---- Growth of K per unit cutoff distance is slowest at l_B/2 ----
trial = np.linspace(0.35, 0.65, 61)
growth = [pairing_constant(c - 0.01, c + 0.01, 1.0) for c in trial]
assert abs(trial[int(np.argmin(growth))] - 0.5) < 0.006

# ---- Worked example: B and P in silicon; rough typical values ----
temperature = 1273.0
epsilon = 11.7
epsilon_hot = 13.0
lattice = 0.543
dopant_cm3 = 1e18
carrier_cm3 = 1e19
diffusivity_cm2 = 1e-14
density = dopant_cm3 * 1e-21
carriers = carrier_cm3 * 1e-21
boltzmann = const.k / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
thermal = boltzmann * temperature
bjerrum = coulomb / (epsilon * thermal)
cutoff = bjerrum / 2
contact = np.sqrt(3) / 4 * lattice
assert contact < cutoff
numeric_cutoff = locate_minimum(
    lambda r: 2 * np.log(r) + coulomb / (epsilon * r * thermal), contact, 2.0)
assert abs(numeric_cutoff / cutoff - 1) < 1e-6
energy_at_cutoff = coulomb / (epsilon * numeric_cutoff)
assert abs(energy_at_cutoff / thermal - 2) < 1e-5
density_ratio = pair_density(contact, bjerrum) / pair_density(cutoff, bjerrum)
barrier = thermal * np.log(density_ratio)

# ---- Pairing constant and paired fraction ----
K = pairing_constant(contact, cutoff, bjerrum)


def antiderivative(y):
    return (expi(y) - np.exp(y) * (1 / y + 1 / y**2 + 2 / y**3)) / 6


K_closed = 4 * np.pi * bjerrum**3 * (
    antiderivative(bjerrum / contact) - antiderivative(2.0))
assert abs(K_closed / K - 1) < 1e-8
K_random = 4 * np.pi / 3 * (cutoff**3 - contact**3)
K_low = pairing_constant(contact, 0.8 * cutoff, bjerrum)
K_high = pairing_constant(contact, 1.2 * cutoff, bjerrum)


def paired_fraction(constant):
    k = constant * density
    return (1 + 2 * k - np.sqrt(1 + 4 * k)) / (2 * k)


def mixture_free_energy(pairs):
    free = density - pairs
    return (2 * free * (np.log(free) - 1)
            + pairs * (np.log(pairs) - 1 - np.log(K)))


fraction = paired_fraction(K)
fraction_minimized = locate_minimum(
    mixture_free_energy, 1e-9 * density, 0.9 * density) / density
assert abs(fraction_minimized / fraction - 1) < 1e-3

# ---- Nearest acceptor only: survival factor included ----


def minus_log_survival(r):
    return density * pairing_constant(contact, r, bjerrum)


nearest_minimum = locate_minimum(
    lambda r: np.log(pair_density(r, bjerrum)) - minus_log_survival(r),
    0.6 * cutoff, 1.6 * cutoff)
nearest_shift = np.pi * np.exp(2) * density * bjerrum**4 / 8
# tolerance: second-order term in the small density
assert abs((nearest_minimum - cutoff) / nearest_shift - 1) < 0.05

# ---- Linear screening by carriers and mobile dopants ----
r_symbol, length_symbol = sp.symbols("r lambda", positive=True)
yukawa = sp.exp(-r_symbol / length_symbol) / r_symbol
laplacian = sp.diff(r_symbol * yukawa, r_symbol, 2) / r_symbol
assert sp.simplify(laplacian - yukawa / length_symbol**2) == 0
total_charges = 2 * carriers + 2 * density
screening = 1 / np.sqrt(4 * np.pi * bjerrum * total_charges)


def charge_density_si(potential):
    positive = (carriers + density) * np.exp(-potential / thermal)
    negative = (carriers + density) * np.exp(potential / thermal)
    return const.e * 1e27 * (positive - negative)


step = 1e-4
response = -(charge_density_si(step) - charge_density_si(-step)) / (2 * step)
screening_si = np.sqrt(epsilon * const.epsilon_0 / response) * 1e9
assert abs(screening_si / screening - 1) < 1e-5


def screened_minimum(length, screening_length):
    return locate_minimum(
        lambda r: 2 * np.log(r) + length / r * np.exp(-r / screening_length),
        0.1 * length, length)


weak_shift = 1 - 2 * screened_minimum(1.0, 20.0)
# tolerance: next term of the expansion in l_B/lambda
assert abs(weak_shift / (1 / (8 * 20.0**2)) - 1) < 0.03
screened_cutoff = screened_minimum(bjerrum, screening)
screened_series = cutoff * (1 - bjerrum**2 / (8 * screening**2))
assert screened_cutoff < cutoff
K_screened = quad(lambda r: 4 * np.pi * r**2 * np.exp(
    bjerrum / r * np.exp(-r / screening)), contact, screened_cutoff)[0]
assert K_screened < K
carriers_in_sphere = 4 * np.pi / 3 * screening**3 * 2 * carriers
wave_free = const.h / np.sqrt(
    2 * np.pi * const.m_e * const.k * temperature) * 1e9
carrier_mass = 0.3
wave_carrier = wave_free / np.sqrt(carrier_mass)
dos_mass = 1.1
degeneracy = carriers / (2 * dos_mass**1.5 / wave_free**3)

# ---- Discrete substitutional sites of the diamond lattice ----
cells = np.array(np.meshgrid(*[np.arange(-5, 6)] * 3)).reshape(3, -1).T
face_basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([face_basis, face_basis + 0.25])
sites = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3) * lattice
site_distance = np.linalg.norm(sites, axis=1)
site_volume = lattice**3 / 8
test_radius = 3.5 * lattice
inside = np.count_nonzero(site_distance < test_radius)
assert abs(inside * site_volume / (4 * np.pi / 3 * test_radius**3) - 1) < 0.04
near = site_distance[(site_distance > 0.01) & (site_distance < 0.72)]
shells, multiplicity = np.unique(np.round(near, 6), return_counts=True)
shell_terms = site_volume * multiplicity * np.exp(bjerrum / shells)
K_lattice = shell_terms[shells < cutoff].sum()
K_strong = K_lattice + shell_terms[0] * (np.exp(0.1 / thermal) - 1)
K_weak = K_lattice + shell_terms[0] * (np.exp(-0.1 / thermal) - 1)

# ---- Equilibration and conditions of use ----
sphere_radius = (3 / (4 * np.pi * density))**(1 / 3)
relative_diffusivity = 2 * diffusivity_cm2 * 1e14
equilibration = sphere_radius**2 / (6 * relative_diffusivity)
limit_temperature = coulomb / (2 * epsilon * contact * boltzmann)


def cutoff_at(kelvin, dielectric):
    return coulomb / (2 * dielectric * boltzmann * kelvin)


print(f"Grid minimum, in l_B: {grid_minimum:.3f}")
print(f"Minimum per unit ln r, in l_B: {log_variable_minimum:.4f}")
print(f"Temperature: {temperature:.0f} K; kT = {thermal:.4f} eV")
print(f"Dielectric constant (rough): {epsilon:.1f}")
print(f"e^2 (Gaussian): {coulomb:.4f} eV nm")
print(f"Lattice constant (rough): {lattice:.3f} nm")
print(f"Donors = acceptors: {dopant_cm3:.1e} cm^-3 each")
print(f"Electrons = holes (rough): {carrier_cm3:.1e} cm^-3 each")
print(f"Bjerrum length l_B: {bjerrum:.4f} nm")
print(f"Cutoff l_B/2: {cutoff:.4f} nm = {10 * cutoff:.3f} angstrom")
print(f"Numerical minimum of P: {numeric_cutoff:.4f} nm")
print(f"Attraction at cutoff: {energy_at_cutoff:.4f} eV")
print(f"Contact distance a: {contact:.4f} nm; l_B/a = {bjerrum/contact:.3f}")
print(f"P(a): {pair_density(contact, bjerrum):.2f} nm^2")
print(f"P(l_B/2): {pair_density(cutoff, bjerrum):.2f} nm^2")
print(f"P(a)/P(l_B/2): {density_ratio:.3f}")
print(f"Barrier from contact: {barrier:.4f} eV = {barrier/thermal:.3f} kT")
print(f"K by quadrature: {K:.3f} nm^3 = {K * 1e-21:.3e} cm^3")
print(f"K by Ei formula: {K_closed:.3f} nm^3")
print(f"K without attraction: {K_random:.3f} nm^3")
print(f"K, cutoff 20% smaller: {K_low:.3f} nm^3")
print(f"K, cutoff 20% larger: {K_high:.3f} nm^3")
print(f"K N: {K * density:.5f}")
print(f"Paired fraction: {100 * fraction:.3f} %")
print(f"Same, free-energy minimum: {100 * fraction_minimized:.3f} %")
print(f"Nearest-acceptor minimum: {nearest_minimum:.4f} nm")
print(f"Its shift, numerical: {nearest_minimum - cutoff:.5f} nm")
print(f"Its shift, first order: {nearest_shift:.5f} nm")
print(f"Screening length: {screening:.3f} nm")
print(f"Screened minimum: {screened_cutoff:.4f} nm")
print(f"Screened minimum, series: {screened_series:.4f} nm")
print(f"Screened K: {K_screened:.3f} nm^3")
print(f"Screened paired fraction: {100*paired_fraction(K_screened):.3f} %")
print(f"Carriers in screening sphere: {carriers_in_sphere:.3f}")
print(f"Thermal wavelength, mass {carrier_mass} m: {wave_carrier:.2f} nm")
print(f"n/N_c, density-of-states mass {dos_mass} m: {degeneracy:.4f}")
print(f"Volume per lattice site: {site_volume:.5f} nm^3")
for shell, number, term in zip(shells, multiplicity, shell_terms):
    print(f"Shell {shell:.4f} nm: {number} sites, K part {term:.3f} nm^3")
print(f"Lattice K, shells inside cutoff: {K_lattice:.3f} nm^3")
print(f"Lattice paired fraction: {100*paired_fraction(K_lattice):.3f} %")
print(f"Lattice K, first shell 0.1 eV deeper: {K_strong:.3f} nm^3")
print(f"Lattice K, first shell 0.1 eV shallower: {K_weak:.3f} nm^3")
print(f"Cutoff for eps {epsilon_hot}: "
      f"{cutoff_at(temperature, epsilon_hot):.4f} nm")
print(f"Cutoff for freeze-in at 1073 K: {cutoff_at(1073, epsilon):.4f} nm")
print(f"Temperature where l_B/2 = a: {limit_temperature:.0f} K")
print(f"Radius of sphere per acceptor: {sphere_radius:.3f} nm")
print(f"Diffusivity of each dopant (rough): {diffusivity_cm2:.1e} cm^2/s")
print(f"Time to diffuse that radius: {equilibration:.2f} s")
print("PASS")
```

Running it gives:

```
Grid minimum, in l_B: 0.496
Minimum per unit ln r, in l_B: 0.3333
Temperature: 1273 K; kT = 0.1097 eV
Dielectric constant (rough): 11.7
e^2 (Gaussian): 1.4400 eV nm
Lattice constant (rough): 0.543 nm
Donors = acceptors: 1.0e+18 cm^-3 each
Electrons = holes (rough): 1.0e+19 cm^-3 each
Bjerrum length l_B: 1.1219 nm
Cutoff l_B/2: 0.5610 nm = 5.610 angstrom
Numerical minimum of P: 0.5610 nm
Attraction at cutoff: 0.2194 eV
Contact distance a: 0.2351 nm; l_B/a = 4.772
P(a): 82.05 nm^2
P(l_B/2): 29.22 nm^2
P(a)/P(l_B/2): 2.808
Barrier from contact: 0.1133 eV = 1.033 kT
K by quadrature: 12.741 nm^3 = 1.274e-20 cm^3
K by Ei formula: 12.741 nm^3
K without attraction: 0.685 nm^3
K, cutoff 20% smaller: 9.408 nm^3
K, cutoff 20% larger: 16.056 nm^3
K N: 0.01274
Paired fraction: 1.243 %
Same, free-energy minimum: 1.243 %
Nearest-acceptor minimum: 0.5656 nm
Its shift, numerical: 0.00467 nm
Its shift, first order: 0.00460 nm
Screening length: 1.796 nm
Screened minimum: 0.5401 nm
Screened minimum, series: 0.5336 nm
Screened K: 6.890 nm^3
Screened paired fraction: 0.680 %
Carriers in screening sphere: 0.485
Thermal wavelength, mass 0.3 m: 3.81 nm
n/N_c, density-of-states mass 1.1 m: 0.0395
Volume per lattice site: 0.02001 nm^3
Shell 0.2351 nm: 4 sites, K part 9.455 nm^3
Shell 0.3840 nm: 12 sites, K part 4.462 nm^3
Shell 0.4502 nm: 12 sites, K part 2.902 nm^3
Shell 0.5430 nm: 6 sites, K part 0.948 nm^3
Shell 0.5917 nm: 12 sites, K part 1.599 nm^3
Shell 0.6650 nm: 24 sites, K part 2.595 nm^3
Shell 0.7054 nm: 16 sites, K part 1.571 nm^3
Lattice K, shells inside cutoff: 17.766 nm^3
Lattice paired fraction: 1.716 %
Lattice K, first shell 0.1 eV deeper: 31.838 nm^3
Lattice K, first shell 0.1 eV shallower: 12.111 nm^3
Cutoff for eps 13.0: 0.5049 nm
Cutoff for freeze-in at 1073 K: 0.6655 nm
Temperature where l_B/2 = a: 3037 K
Radius of sphere per acceptor: 6.204 nm
Diffusivity of each dopant (rough): 1.0e-14 cm^2/s
Time to diffuse that radius: 3.21 s
PASS
```
